# Critical nucleus size from the voltage dependence of memristor SET time: verification in Python

```python
# Result under test: for nucleation-limited switching the mean SET time obeys
#   -d ln t / d eta = (Nc + alpha) z e / (kB T),
# so 17 mV per decade at 300 K with z = 1, alpha = 1/2 means Nc = 3.
# eta: cathodic overpotential magnitude (V); Nc: atoms in critical nucleus;
# alpha: cathodic charge-transfer coefficient; z: ion valence;
# steps[n]: excess energy (eV) for growing a cluster from n to n+1 atoms.
# The independent side is the full attachment/detachment chain, solved exactly.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 50
LN10 = np.log(10.0)


def thermal(T):
    """Thermal voltage kB T / e in volts."""
    return const.k * T / const.e


def chain_rates(eta, steps, z, alpha, T, w0, log_attach=None):
    """Attachment rate and list of detachment rates, in 1/s."""
    vt = mp.mpf(thermal(T))
    u = z * mp.mpf(eta) / vt
    a = alpha * u if log_attach is None else mp.mpf(log_attach)
    up = w0 * mp.exp(a)
    down = [w0 * mp.exp(mp.mpf(s) / vt + a - u) for s in steps]
    return up, down


def site_time(eta, steps, z=1, alpha=0.5, T=300.0, w0=1.0, log_attach=None):
    """Mean time from empty site to len(steps) atoms, by linear solve."""
    up, down = chain_rates(eta, steps, z, alpha, T, w0, log_attach)
    size = len(steps)
    A = mp.zeros(size)
    for n in range(size):
        A[n, n] = up
        if n + 1 < size:
            A[n, n + 1] = -up
        if n > 0:
            A[n, n] += down[n - 1]
            A[n, n - 1] = -down[n - 1]
    return mp.lu_solve(A, mp.ones(size, 1))[0]


def charge_number(eta, steps, z=1, alpha=0.5, T=300.0, drive=None):
    """-(kB T/e) d ln t / d eta by central difference on the chain."""
    h = 1e-4
    logs = []
    for x in (eta - h, eta + h):
        a = None if drive is None else drive(x)
        logs.append(mp.log(site_time(x, steps, z, alpha, T, 1.0, a)))
    return float((logs[0] - logs[1]) * thermal(T) / (2 * h))


# ---- general law on other nuclei, valences and coefficients
worst = 0.0
for nc in range(6):
    for z in (1, 2):
        for alpha in (0.3, 0.5):
            prof = [0.2 * z + (0.25 if n < nc else -0.25) for n in range(10)]
            got = charge_number(0.2, prof, z, alpha)
            worst = max(worst, abs(got - z * (nc + alpha)))
assert worst < 5e-3

# ---- inference from the datum
T, S, alpha = 300.0, 0.017, 0.5
vt = thermal(T)
total = vt * LN10 / S
nc_inferred = total - alpha
nc = int(round(nc_inferred))
assert nc == 3 and abs(nc_inferred - nc) < 0.05
assert int(np.floor(total)) == 3
nc_divalent = total / 2 - alpha
assert abs(nc_divalent - round(nc_divalent)) > 0.2

# ---- worked model cell
steps = [0.40, 0.38, 0.37, 0.02] + [0.01] * 6
barrier, attempt, sites = 0.50, 1e13, 1000
w0 = attempt * np.exp(-barrier / vt)
volts = np.linspace(0.15, 0.25, 11)
times = np.array([float(site_time(v, steps, w0=w0)) / sites for v in volts])
phi_c = sum(steps[:3])
law = np.exp((phi_c - (3 + alpha) * volts) / vt) / (w0 * sites)
law_error = np.max(np.abs(times / law - 1))
assert law_error < 0.05
for v in volts:
    energy = np.concatenate(([0.0], np.cumsum(np.array(steps) - v)))
    assert int(np.argmax(energy)) == 3
cell_slope = (volts[-1] - volts[0]) / np.log10(times[0] / times[-1])
cell_nc = vt * LN10 / cell_slope - alpha
assert abs(cell_nc - 3) < 0.03
local = [charge_number(v, steps) - alpha for v in (0.15, 0.20, 0.25)]
assert max(abs(x - 3) for x in local) < 0.03
long_time = float(site_time(0.20, steps + [0.01] * 4, w0=w0)) / sites
length_shift = abs(long_time / times[5] - 1)
assert length_shift < 1e-4

# ---- exponential waiting and the first of many sites, from eigenmodes
up, down = chain_rates(0.20, steps, 1, alpha, T, w0)
size = len(steps)
sym = mp.zeros(size)
root_pop = [mp.mpf(1)]
for n in range(size):
    sym[n, n] = up + (down[n - 1] if n else 0)
    if n + 1 < size:
        sym[n, n + 1] = sym[n + 1, n] = -mp.sqrt(up * down[n])
        root_pop.append(root_pop[-1] * mp.sqrt(up / down[n]))
decay, modes = mp.eigsy(sym)
slow = min(range(size), key=lambda k: decay[k])
weight = modes[0, slow] * sum(root_pop[j] * modes[j, slow]
                              for j in range(size))
first_mean = float(weight**sites / (sites * decay[slow]))
assert abs(float(weight) - 1) * sites < 1e-2
assert abs(first_mean / times[5] - 1) < 1e-2

# ---- scatter of repeated measurements
repeats, experiments = 20, 2000
rng = np.random.default_rng(7)
x = np.repeat(volts, repeats)
samples = np.repeat(times, repeats)[:, None] * rng.exponential(
    size=(x.size, experiments))
fit_nc = -np.polyfit(x, np.log10(samples), 1)[0] * vt * LN10 - alpha
log_sd = np.pi / np.sqrt(6) / LN10
nc_sd = log_sd / np.sqrt(np.sum((x - x.mean())**2)) * vt * LN10
assert abs(fit_nc.std() / nc_sd - 1) < 0.08
assert abs(fit_nc.mean() - 3) < 0.03

# ---- filament growth after nucleation
thickness, layer = 20.0, 0.25                       # nm


def growth_time(v):
    net = w0 * (np.exp(alpha * v / vt) - np.exp(-(1 - alpha) * v / vt))
    return thickness / (layer * net)


grow = np.array([growth_time(v) for v in volts])
slope_growth = (volts[-1] - volts[0]) / np.log10(
    (times[0] + grow[0]) / (times[-1] + grow[-1]))
nc_growth = vt * LN10 / slope_growth - alpha
assert round(nc_growth) == 3

# ---- diffuse layer: mobile cations, fixed anions, compact layer in series
density, eps_r, compact = 1e26, 7.0, 0.3e-9         # 1/m3, -, m
eps = eps_r * const.epsilon_0


def field(u):
    """Interface field (V/m) when the diffuse drop is u thermal voltages."""
    return np.sqrt(2 * const.k * T * density / eps * (np.expm1(u) - u))


charge_work = quad(lambda y: density * const.k * T * np.expm1(y), 0, 3.0)[0]
assert abs(np.sqrt(2 * charge_work / eps) / field(3.0) - 1) < 1e-8


def diffuse_drop(v):
    return vt * brentq(lambda u: v - vt * u - compact * field(u),
                       1e-9, v / vt, xtol=1e-13)


def layered_drive(v):
    d = diffuse_drop(v)
    return (alpha * (v - d) + d) / vt


share = (diffuse_drop(0.201) - diffuse_drop(0.199)) / 0.002
alpha_eff = alpha + (1 - alpha) * share
layered_total = charge_number(0.20, steps, drive=layered_drive)
assert abs(layered_total - (3 + alpha_eff)) < 0.01
nc_layered = layered_total - alpha
assert round(nc_layered) == 3
surface_density = density * np.exp(diffuse_drop(0.20) / vt)

# ---- temperature and voltage sharing
hot = 358.0
hot_total = charge_number(0.20, steps, T=hot)
assert abs(hot_total - 3.5) < 0.02
hot_slope = thermal(hot) * LN10 / hot_total
nc_310 = thermal(310.0) * LN10 / S - alpha
share_limit = total / 4.0
leak, r_thermal = 1e-9, 1e6                         # A, K/W
heating = leak * 0.20 * r_thermal

print(f"Temperature: {T:.0f} K; datum: {S*1e3:.0f} mV per decade")
print(f"Thermal voltage kT/e: {vt*1e3:.3f} mV")
print(f"kT ln10/e: {vt*LN10*1e3:.2f} mV")
print(f"Nc + alpha from datum, z=1: {total:.3f}")
print(f"Nc from datum, z=1, alpha=0.5: {nc_inferred:.3f} -> {nc}")
print(f"Nc from datum, z=2, alpha=0.5: {nc_divalent:.3f}")
for n in range(6):
    print(f"Predicted slope, Nc={n}: {vt*LN10/(n+alpha)*1e3:.2f} mV/decade")
print(f"Largest error of law in 24 chains: {worst:.1e} charges")
print("Cluster energy steps 1-5:", steps[:5], "eV")
print(f"Excess energy of three atoms: {phi_c:.2f} eV")
print(f"Attachment barrier: {barrier:.2f} eV; attempts: {attempt:.0e} 1/s")
print(f"Attachment rate at eta=0: {w0:.3e} 1/s; sites: {sites}")
for i in (0, 5, 10):
    barrier_c = phi_c - 3 * volts[i]
    print(f"eta={volts[i]:.2f} V: nucleus barrier {barrier_c:.2f} eV, "
          f"SET time {times[i]:.3e} s, law {law[i]:.3e} s")
print(f"Largest deviation of time law: {law_error*100:.2f} %")
print(f"Slope of full chain, 0.15-0.25 V: {cell_slope*1e3:.2f} mV/decade")
print(f"Nc from full-chain slope: {cell_nc:.3f}")
print("Local Nc at 0.15, 0.20, 0.25 V:", *[f"{q:.3f}" for q in local])
print(f"Time shift, chain of 10 to 14 atoms: {length_shift:.1e} (relative)")
print(f"First-of-all-sites mean at 0.20 V: {first_mean:.3e} s")
print(f"Scatter of log10 time: {log_sd:.3f} decades")
print(f"Measurements: {len(volts)} voltages x {repeats} repeats")
print(f"Standard error of Nc: formula {nc_sd:.3f}, "
      f"simulated {fit_nc.std():.3f}")
print(f"Electrolyte: {thickness:.0f} nm; atomic layer: {layer:.2f} nm")
print(f"Growth time at 0.20 V: {grow[5]:.2e} s; at 0.25 V: {grow[-1]:.2e} s")
print(f"Nc inferred with growth time added: {nc_growth:.3f}")
print(f"Mobile ions: {density*1e-6:.0e} cm^-3; permittivity: {eps_r:.0f}")
print(f"Compact layer: {compact*1e9:.1f} nm")
print(f"Diffuse drop at 0.20 V: {diffuse_drop(0.20)*1e3:.1f} mV")
print(f"Compact field: {field(diffuse_drop(0.20)/vt)*1e-8:.2f} MV/cm")
print(f"Ion density at interface: {surface_density*1e-6:.2e} cm^-3")
print(f"Diffuse share of increment: {share:.3f}; alpha_eff: {alpha_eff:.3f}")
print(f"Slope with diffuse layer: {vt*LN10/layered_total*1e3:.2f} mV/decade")
print(f"Nc inferred if diffuse layer ignored: {nc_layered:.3f}")
print(f"Voltage fraction below which Nc rounds to 4 or more: {share_limit:.3f}")
print(f"Nc from datum if T were 310 K: {nc_310:.3f}")
print(f"Slope at {hot:.0f} K: {hot_slope*1e3:.2f} mV/decade")
print(f"Leakage: {leak*1e9:.0f} nA; thermal resistance: {r_thermal:.0e} K/W")
print(f"Joule heating before SET at 0.20 V: {heating:.1e} K")
print("success")
```

Running it gives:

```
Temperature: 300 K; datum: 17 mV per decade
Thermal voltage kT/e: 25.852 mV
kT ln10/e: 59.53 mV
Nc + alpha from datum, z=1: 3.502
Nc from datum, z=1, alpha=0.5: 3.002 -> 3
Nc from datum, z=2, alpha=0.5: 1.251
Predicted slope, Nc=0: 119.05 mV/decade
Predicted slope, Nc=1: 39.68 mV/decade
Predicted slope, Nc=2: 23.81 mV/decade
Predicted slope, Nc=3: 17.01 mV/decade
Predicted slope, Nc=4: 13.23 mV/decade
Predicted slope, Nc=5: 10.82 mV/decade
Largest error of law in 24 chains: 1.1e-03 charges
Cluster energy steps 1-5: [0.4, 0.38, 0.37, 0.02, 0.01] eV
Excess energy of three atoms: 1.15 eV
Attachment barrier: 0.50 eV; attempts: 1e+13 1/s
Attachment rate at eta=0: 3.984e+04 1/s; sites: 1000
eta=0.15 V: nucleus barrier 0.70 eV, SET time 7.982e+02 s, law 7.928e+02 s
eta=0.20 V: nucleus barrier 0.55 eV, SET time 9.131e-01 s, law 9.105e-01 s
eta=0.25 V: nucleus barrier 0.40 eV, SET time 1.059e-03 s, law 1.046e-03 s
Largest deviation of time law: 1.29 %
Slope of full chain, 0.15-0.25 V: 17.02 mV/decade
Nc from full-chain slope: 2.998
Local Nc at 0.15, 0.20, 0.25 V: 3.006 2.999 2.987
Time shift, chain of 10 to 14 atoms: 2.3e-09 (relative)
First-of-all-sites mean at 0.20 V: 9.131e-01 s
Scatter of log10 time: 0.557 decades
Measurements: 11 voltages x 20 repeats
Standard error of Nc: formula 0.071, simulated 0.073
Electrolyte: 20 nm; atomic layer: 0.25 nm
Growth time at 0.20 V: 4.20e-05 s; at 0.25 V: 1.60e-05 s
Nc inferred with growth time added: 2.995
Mobile ions: 1e+20 cm^-3; permittivity: 7
Compact layer: 0.3 nm
Diffuse drop at 0.20 V: 73.5 mV
Compact field: 4.22 MV/cm
Ion density at interface: 1.72e+21 cm^-3
Diffuse share of increment: 0.252; alpha_eff: 0.626
Slope with diffuse layer: 16.42 mV/decade
Nc inferred if diffuse layer ignored: 3.125
Voltage fraction below which Nc rounds to 4 or more: 0.875
Nc from datum if T were 310 K: 3.118
Slope at 358 K: 20.31 mV/decade
Leakage: 1 nA; thermal resistance: 1e+06 K/W
Joule heating before SET at 0.20 V: 2.0e-04 K
success
```
